Buckling Stress of a Clamped Delaminated Film Strip

Q: A film under compression has come loose from its substrate over a long strip. The edges of the strip cannot move, so no load is ever pushed inwards. Why should it buckle at all?

A: Because it can release stored energy by becoming longer. Let the film have thickness h and the loose strip full width 2b, with x along the strip and y across it, from −b to b. The flat film carries a compressive stress σ across the strip, counted positive, and hence a force per length N = σh. Let w(y) be the deflection away from the substrate. The bonded film holds the edges:

w = 0 and w' = 0 at y = ±b,

with no sliding in the plane. I assume an isotropic, linearly elastic film with h ≪ b, small slopes, a rigid substrate, fixed edges of the loose region, and neither contact nor pressure beneath it. For now the deflection does not vary along x.

Let v(y) be the displacement in the plane, measured from the compressed flat state. An element dy acquires the length √((1 + v')² + w'²) dy, so to leading order its added strain is

e = v' + ½w'².

The stretching energy per area changes by −Ne + ½Ēhe², where Ē is the modulus for strain across the strip. Since v vanishes at both edges, ∫v'dy = 0, and the linear term integrates to

−½N∫w'² dy.

This is the energy released. Equilibrium in the plane makes the force N − Ēhe uniform, so e is uniform and equals its average, (1/2b)∫½w'² dy. That is second order in w, which makes ½Ēhe² fourth order. The onset of buckling therefore depends on the initial N alone.

Q: You wrote Ē, not Young's modulus E. A thin film is free at its surfaces, so why is E not enough?

A: It is free to change thickness but not to change length along the strip. Write Δs for stress changes, positive in tension. With no stress normal to the film, Hooke's law along x reads

0 = (Δs_x − νΔs_y)/E, so Δs_x = νΔs_y,

where ν is Poisson's ratio. Across the strip,

Δε_y = (Δs_y − νΔs_x)/E = (1 − ν²)Δs_y/E.

Hence Δs_y = ĒΔε_y with

Ē = E/(1 − ν²).

Bending adds the strain −zw'' at height z above the mid-plane. Its product with the uniform initial stress integrates to zero over the thickness, because ∫z dz = 0. What remains is the bending energy per area

½∫Ēz²w''² dz = ½Dw''²,

D = Ē∫z² dz from −h/2 to h/2 = Ēh³/12.

The total energy change per length of strip, to second order, is

U = ½∫(Dw''² − Nw'²) dy.

Q: That expression rests on expanding a square root. How do I know that no factor was lost?

A: A separate calculation used a chain of straight, stretchable links with exact lengths and angles, joined by bending springs. It had 30 movable joints, clamped ends and the stiffnesses of the film in the example below. It became unstable at 0.6559 GPa, where the continuum result will be 0.6580 GPa.

The difference of 0.3 percent comes from the finite links. For link angles φ_j varying as sin(jθ),

φ_{j+1} − 2φ_j + φ_{j−1} = −2(1 − cos θ)φ_j,

whereas a continuous film has −θ²φ. Here θ = 2π/32, and the ratio 2(1 − cos θ)/θ² ≈ 1 − θ²/12 is 0.997.

Q: Then find the stress at which the flat film fails. I want to see why a differential equation gives a threshold.

A: The flat state is stable while U > 0 for every admissible w. Stability is lost when N reaches the smallest value of

D∫w''² dy / ∫w'² dy.

At that minimum the first variation of U vanishes. Integrating by parts twice,

δU = ∫(Dw''δw'' − Nw'δw') dy
= [Dw''δw' − Dw'''δw − Nw'δw] + ∫(Dw'''' + Nw'')δw dy.

The bracket is zero, since δw and δw' vanish at clamped edges. So

Dw'''' + Nw'' = 0.

With k² = N/D, the general solution is

w = A + By + C cos ky + S sin ky.

The strip is symmetric, so even and odd parts can be treated separately. The even part must satisfy

A + C cos kb = 0,
−Ck sin kb = 0.

If C = 0 then A = 0 and nothing has buckled. Hence sin kb = 0, with lowest root kb = π. Then A = C, and

w = C[1 + cos(πy/b)].

The odd part must satisfy

Bb + S sin kb = 0,
B + Sk cos kb = 0.

Eliminating B gives sin kb = kb cos kb, or tan kb = kb. There is no root between 0 and π: tan x exceeds x below π/2 and is negative from π/2 to π. The first root is 4.4934, and its stress is (4.4934/π)² = 2.05 times that of the even mode. The even mode comes first, so N_c = π²D/b². Dividing by h,

σ_c = π²D/(b²h) = (π²/12)Ē(h/b)².

Q: Bending stiffness grows as h³. Why has one power disappeared?

A: The critical force per length does grow as h³. Stress is that force divided by h, which leaves h². The factor 1/b² arises because bending energy contains w''², of order (w/b²)², while the released energy contains w'², of order (w/b)². Their ratio is of order 1/b².

The edges set the number. If they were hinged, with w = w'' = 0, the lowest mode would be cos(πy/2b), with kb = π/2, and the threshold would be a quarter as large. The power law would be the same.

The formula also shows where it stops being safe. If the compression comes from strain across the strip alone, the critical strain is σ_c/Ē = 0.8225(h/b)². At h/b = 0.2 it is already 3.3 percent, and the thin-plate, small-strain treatment is then doubtful. In the opposite limit of a very wide strip the threshold tends to zero.

Q: Put numbers in. I would like a film that somebody might deposit.

A: Take tantalum nitride, TaN, a barrier material for copper interconnects. Rough values for a sputtered test film are E = 300 GPa, ν = 0.25, h = 50 nm and an equal compression of 2 GPa in both in-plane directions. Let b = 1000 nm. Then

Ē = 300/(1 − 0.0625) = 320 GPa,

σ_c = 0.8225 × 320 × (0.050)² = 0.658 GPa = 658 MPa.

The ratio σ_c/Ē is 0.21 percent. With equal compression in both directions the strain itself is σ_c(1 − ν)/E, or 0.16 percent, well within the small-strain regime. With b held fixed, doubling h raises the threshold to 2.63 GPa. With h held fixed, doubling b lowers it to 0.1645 GPa. These two values came from a finite-element calculation of the energy minimum, and they give powers of 2.0000 for h and −2.0000 for b.

Setting σ_c equal to the film stress and solving for the half-width gives

b_c = πh√(Ē/12σ) = π × 50 × √(320/24) = 574 nm.

A loose strip of half-width 1000 nm is wider than this, so the model says that its flat state is unstable.

Q: You have just used a film compressed in both directions, but your mode ignores the stress along the strip. Could that stress not cause buckling sooner?

A: It can, and for this film it does. Let the stress along the strip be r times that across it, and try w = f(y) cos qx. The bending energy of a plate is

½D∫∫[(∇²w)² − 2(1 − ν)(w_xx w_yy − w_xy²)] dx dy.

For clamped edges and a whole number of wavelengths, two integrations by parts remove the second term. The energy released is ½N∫∫(w_y² + r w_x²) dx dy. Averages of cos² qx and sin² qx are both ½ and cancel. Since f vanishes at the edges, −2q²∫ff'' dy = 2q²∫f'² dy, and the threshold is the minimum over f and q of

N/D = ∫(f''² + 2q²f'² + q⁴f²) dy / ∫(f'² + r q²f²) dy.

Write λ = π²/b². The result for the straight mode says that

∫f''² dy ≥ λ∫f'² dy.

The smallest ratio of ∫f'² to ∫f² for a function vanishing at ±b belongs to cos(πy/2b), so

∫f'² dy ≥ (λ/4)∫f² dy.

The middle term of the numerator is therefore at least ½λq²∫f² dy. If r ≤ ½, the numerator is at least λ times the denominator, so no wavy mode can buckle below the straight one. This covers a film whose compression comes from strain across the strip alone, because then r = ν.

Q: And for r = 1, where your proof fails?

A: First look at long waves. For f = 1 + cos(πy/b),

∫f'² dy = π²/b, ∫f² dy = 3b, so λ∫f² dy/∫f'² dy = 3.

Expanding the quotient to order q²,

N/D ≈ λ + 2q² − 3rq² = λ + (2 − 3r)q².

The change of f with q does not enter at this order, because the quotient is stationary at the straight mode. For r > 2/3 a long wave lowers the threshold. Between ½ and 2/3 the argument excludes very long waves but says nothing about shorter ones. Finite elements at qb = 0.05 gave slopes of 2.001, 0.501 and −0.999 for r = 0, ½ and 1, against the predicted 2, ½ and −1.

For r = 1 the equation becomes ∇²(∇² + N/D)w = 0. Its even solutions are

f = A cosh qy + C cos py, with p² + q² = N/D.

Clamping requires

A cosh qb + C cos pb = 0,
Aq sinh qb − Cp sin pb = 0.

Setting the determinant to zero and dividing by cosh qb cos pb gives

q tanh qb + p tan pb = 0.

For each q the lowest root has pb between π/2 and π. Minimizing p² + q² over q gives

Nb²/D = 9.270 at qb = 1.200,

compared with π² = 9.870 for the straight mode. A finite-element search that also admitted odd modes, with qb from 0.05 to 3, agreed to one part in 10⁵. Shorter waves cannot do better: the Cauchy–Schwarz inequality gives N/D ≥ ∫∫|∇w|²/∫∫w² ≥ q² + (π/2b)², which puts Nb²/D above 11 for qb > 3.

The equi-biaxial threshold is thus

σ = (9.270/12)Ē(h/b)² = 0.7725 × 320 × 0.0025 = 0.618 GPa,

6 percent below the straight-mode value. The wavelength along the strip is 2πb/1.200, about 5240 nm. The half-width at which a 2 GPa film first buckles falls from 574 to 556 nm.

These values need a gap beneath the film, because the wave moves half of it downwards. A film resting on its substrate can only lift. It can still combine the straight mode with a little of the wave, keeping w ≥ 0. The cross terms average to zero along x, so the quotient of the mixture lies between those of the two modes. The threshold of a resting film is therefore below 0.658 GPa but not below 0.618 GPa.

Q: So the formula I was given is not exact for a film compressed equally in both directions. Does the scaling go with it?

A: The scaling survives. Measure y in units of b and q in units of 1/b. The quotient becomes 1/b² times a number Λ that depends on r alone, so

σ = ΛD/(hb²) = (Λ/12)Ē(h/b)².

For r ≤ ½, Λ = π²; for r = 1, Λ = 9.270 if the film has room to move down as well as up. The law holds at fixed r and fixed elastic constants, for a thin film with rigidly clamped edges.

Q: Rigidly clamped by what? The film beyond the edge sits on an elastic solid, and a film can also shear.

A: Shear is the smaller effect. Let φ be the rotation of a cross-section and S = (5/6)Gh its shear stiffness, where G is the shear modulus and 5/6 accounts for a parabolic shear stress. The energy of the straight mode is

½∫[Dφ'² + S(w' − φ)² − Nw'²] dy.

Variation of w gives S(w' − φ) − Nw' = constant. For an even deflection w' and φ are odd, so the constant is zero and w' = Sφ/(S − N). Variation of φ gives Dφ'' + S(w' − φ) = 0, hence

φ'' + [NS/(D(S − N))]φ = 0, φ(±b) = 0.

The solution φ ∝ sin(πy/b) requires NS/(S − N) = N_c, or

N = N_c/(1 + N_c/S).

Here G = E/(2(1 + ν)) = 120 GPa, so S/h = 100 GPa and N_c/S = 0.0066. The threshold falls by 0.65 percent.

The substrate matters more. Press on a half-plane with a pressure P cos ky, where k now denotes the wavenumber of the pressure and z the depth. The stresses

s_zz = −P(1 + kz)e^(−kz) cos ky,
s_yy = −P(1 − kz)e^(−kz) cos ky,
s_yz = −Pkz e^(−kz) sin ky

satisfy equilibrium, and the sum s_yy + s_zz is harmonic, as compatibility requires. The surface is free of shear. In plane strain, with substrate modulus Ē_s and Poisson's ratio ν_s,

ε_zz = [s_zz − ν_s s_yy/(1 − ν_s)]/Ē_s.

Over all depths, (1 + kz)e^(−kz) integrates to 2/k and (1 − kz)e^(−kz) to zero. The surface therefore sinks by 2P/(Ē_s k), and its stiffness is Ē_s k/2. The film resists the same wave with stiffness Dk⁴. The two are equal at k = 1/ℓ, where

ℓ = (2D/Ē_s)^(1/3).

So a moment M at the edge bends the bonded film over a length of order ℓ and turns the edge by about Mℓ/D. This is an order-of-magnitude estimate, not a solution of the edge problem.

Q: What does that rotation do to the threshold?

A: It adds the spring energy ½(D/ℓ)w'² at each edge. The boundary term at y = b then requires w'' + w'/ℓ = 0. Returning to k² = N/D and inserting w = A + C cos ky,

−Ck² cos kb − (Ck/ℓ) sin kb = 0, so tan kb = −kℓ.

For ℓ → 0 this returns kb = π; for ℓ → ∞ it gives the hinged value π/2. A rigid substrate does not reach ℓ = 0, although the estimate of ℓ says so. The film is held on its lower face only and deforms near the edge, which in plane-strain elasticity leaves ℓ ≈ 0.4h and a fall of about 4 percent at h/b = 0.05. For small ℓ/b, kb ≈ π(1 − ℓ/b), and the stress falls by a fraction of about 2ℓ/b. Since ℓ is itself proportional to h, the correction depends on h/b, and the law is no longer a pure square.

For a substrate with the round value Ē_s = 100 GPa,

ℓ = (2 × 3.3333×10⁶/100)^(1/3) = 40.5 nm.

Both 2ℓ/b and the solved equation give a fall of about 8 percent, to roughly 0.61 GPa. With the compliant edge and the wavy mode together, again with a gap beneath the film, the threshold comes to roughly 0.57 GPa, against the original 0.658 GPa. These figures are no surer than ℓ itself, which is an order-of-magnitude estimate and here is even shorter than the film is thick. They show the size of the effect, not its exact value.

Q: How far would you trust this for a real interconnect?

A: As a guide to size and scaling, with its conditions attached. The stress and modulus are rough values for a sputtered TaN test film, but 50 nm is far thicker than the few nanometres of a barrier in a narrow line. For a bare film with rigid edges and a gap beneath it, at the same stress and elastic constants, the critical half-width is proportional to h: 556 nm at 50 nm thickness becomes about 56 nm at 5 nm. A barrier covered by copper is a different case, since a debond beneath it must bend the whole stack. For the strip of half-width 1000 nm, the wavy mode lowers the threshold by at most about 6 percent, the yielding edge by about 8, and shear by less than one. The edge effect grows with h/b, so it is larger for a strip near the critical half-width. The edge effect is the least certain, and a softer substrate makes it larger. The value Ē_s = 100 GPa is stiff for an interconnect dielectric. With it the fall is about 13 percent at b = 556 nm. With Ē_s = 10 GPa, in the range of low-k films, ℓ is about 87 nm and the fall is about 15 percent at b = 1000 nm and 24 percent at b = 556 nm, so the rigid-edge half-widths are then too large.

Temperature enters through the load. If the film expands more than its substrate by a round 3×10⁻⁶ per K, heating by 100 K adds

[E/(1 − ν)] × 3×10⁻⁶ × 100 = 400 × 3×10⁻⁴ = 0.12 GPa

of compression. This stress is equal in both directions, so for the equally compressed film r stays at 1. At fixed moduli its buckling threshold then does not change, but a film just below it can be carried across.

Two questions remain outside the calculation. It does not give the height of the buckle above the threshold, and it does not say whether the debond will spread, which depends on adhesion. A film that is already slightly bowed will also deflect gradually instead of staying flat up to a sharp threshold. The numerical output below lists the main values used here.

Table of computed values

```
Young modulus E (rough, TaN): 300 GPa
Poisson ratio nu (rough): 0.25
film thickness h: 50 nm
strip half-width b: 1000 nm
equi-biaxial film compression (rough): 2.0 GPa
plane-strain modulus Ebar: 320.0 GPa
bending stiffness D: 3.3333e+06 GPa nm^3
thickness ratio h/b: 0.050
coefficient pi^2/12: 0.8225
straight-mode buckling stress, formula: 0.6580 GPa
same, finite elements: 0.6580 GPa
same, chain with exact geometry: 0.6559 GPa
same in MPa, formula: 658.0 MPa
critical force per length N_c: 32.90 GPa nm
critical strain sigma_c/Ebar: 0.206 percent
first odd root kb: 4.4934
odd-mode stress / lowest straight-mode stress: 2.0457
buckling stress with h doubled: 2.6319 GPa
buckling stress with b doubled: 0.1645 GPa
fitted power of h: 2.0000
fitted power of b: -2.0000
half-width where straight threshold equals film stress: 573.6 nm
small-q slope of N b^2/D for r=0.0: 2.001
small-q slope of N b^2/D for r=0.5: 0.501
small-q slope of N b^2/D for r=1.0: -0.999
equi-biaxial minimum of N b^2/D: 9.2702
straight-mode value pi^2: 9.8696
equi-biaxial coefficient replacing pi^2/12: 0.7725
wavenumber q b at that minimum: 1.200
wavelength along strip: 5237 nm
equi-biaxial buckling stress: 0.6180 GPa
change from straight mode: -6.07 percent
equi-biaxial critical half-width at film stress: 555.9 nm
shear modulus G: 120.0 GPa
straight threshold with shear: 0.6537 GPa
change due to shear: -0.65 percent
substrate plane-strain modulus (round): 100 GPa
edge compliance length (order of magnitude): 40.5 nm
straight threshold with compliant edge: 0.608 GPa
change due to compliant edge: -7.6 percent
wavy threshold with compliant edge: 0.573 GPa
change due to both: -13.0 percent
expansion mismatch (round): 3.0 1e-6/K
temperature rise: 100 K
biaxial modulus E/(1-nu): 400.0 GPa
added compression on heating: 0.120 GPa
```
